# Ideal Subthreshold Swing of a Long-Channel Transistor with a High-k Stack: a numerical check

```python
# Result under test: the ideal long-channel subthreshold swing
#   S = ln(10) kT/e * (1 + C_d/C_ox),  C_ox = eps_ox/EOT,  C_d = eps_si/W,
# and its extension to a channel charge of mean depth z:
#   S = ln(10) kT/e * (W + EOT*eps_si/eps_ox) / (W - z).
# EOT: equivalent oxide thickness; W: depletion charge / doping.
# Program units: nm, volt, elementary charge; energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

temperature = 300.0
kT = const.k * temperature / const.e
eps0 = const.epsilon_0 / const.e * 1e-9          # e / (V nm)
hbar2_m = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
k_si, k_ox, k_hf = 11.7, 3.9, 20.0
eot, width, t_inter = 0.9, 30.0, 0.5
t_hf = (eot - t_inter) * k_hf / k_ox
n_i = 1e10 * 1e-21                               # nm^-3, rough value
eps_si = eps0 * k_si
c_ox, c_d = eps0 * k_ox / eot, eps_si / width
body = 1 + c_d / c_ox
limit = np.log(10) * kT
swing = limit * body
t_si = eot * k_si / k_ox                         # silicon-equivalent EOT

# Doping for which W is reached at a surface potential of 1.5 phi_F
def bias_mismatch(log_doping):
    doping_try = np.exp(log_doping)
    return (doping_try * width**2 / (2 * eps_si) + kT
            - 1.5 * kT * np.log(doping_try / n_i))

doping = np.exp(brentq(bias_mismatch, np.log(1e-4), np.log(1e-2)))
psi_s = doping * width**2 / (2 * eps_si) + kT
phi_f = kT * np.log(doping / n_i)
field = doping * width / eps_si                  # V/nm at silicon surface
v_gate = psi_s + doping * width / c_ox           # from flat band

# Nonlinear Poisson equation through HfO2, SiO2 and silicon
cells = (40, 20, 4500)
lengths = (t_hf, t_inter, 90.0)
step_size = np.concatenate([np.full(n, s / n) for n, s in zip(cells, lengths)])
kappa = np.repeat([k_hf, k_ox, k_si], cells)
link = eps0 * kappa / step_size
surface = cells[0] + cells[1]
si_cell = np.where(np.arange(len(kappa)) >= surface, step_size, 0.0)
volume = np.zeros(len(kappa) + 1)
volume[:-1] += si_cell / 2
volume[1:] += si_cell / 2
position = np.concatenate([[0.0], np.cumsum(step_size)])
depth = position - position[surface]

def solve_stack(vg, v_channel=0.0, traps=0.0):
    psi = psi_s * np.clip(1 - depth / width, 0, 1)**2
    psi[:surface] = np.linspace(vg, psi_s, surface, endpoint=False)
    psi[0], psi[-1] = vg, 0.0
    for _ in range(100):
        holes = doping * np.exp(-psi / kT)
        electrons = n_i**2 / doping * np.exp((psi - v_channel) / kT)
        charge = volume * (holes - doping - electrons)
        slope = -volume * (holes + electrons) / kT
        charge[surface] -= traps * (psi[surface] - psi_s)
        slope[surface] -= traps
        residual = (link[1:] * (psi[2:] - psi[1:-1])
                    - link[:-1] * (psi[1:-1] - psi[:-2]) + charge[1:-1])
        band = np.zeros((3, len(psi) - 2))
        band[0, 1:] = link[1:-1]
        band[1] = -(link[1:] + link[:-1]) + slope[1:-1]
        band[2, :-1] = link[1:-1]
        change = solve_banded((1, 1), band, -residual)
        psi[1:-1] += change
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    electrons = n_i**2 / doping * np.exp((psi - v_channel) / kT)
    holes = doping * np.exp(-psi / kT)
    q_inv = np.sum(volume * electrons)
    w_num = np.sum(volume * (doping - holes)) / doping
    z_mean = np.sum(volume * electrons * depth) / q_inv
    return psi[surface], q_inv, w_num, z_mean

dv = 1e-3
mid, low, high = (solve_stack(v_gate + s) for s in (0, -dv, dv))
body_num = 2 * dv / (high[0] - low[0])
swing_classical = np.log(10) * 2 * dv / np.log(high[1] / low[1])
z_classical = mid[3]
assert abs(mid[0] - psi_s) < 1e-3
assert abs(mid[2] / width - 1) < 2e-3
# Tolerances cover grid error and the small electron charge
assert abs(body_num / body - 1) < 1e-3
formula_classical = limit * (width + t_si) / (width - z_classical)
assert abs(swing_classical / formula_classical - 1) < 1e-3
# Channel charge falls as exp(-V/kT) with quasi-Fermi voltage V
v_test = 0.05
ratio_v = solve_stack(v_gate, v_channel=v_test)[1] / mid[1]
assert abs(ratio_v / np.exp(-v_test / kT) - 1) < 2e-3

# Interface traps act as a capacitance parallel to the depletion layer
trap_density = 5e11 * 1e-14                      # per nm^2 per V, rough
trap_low = solve_stack(v_gate - dv, traps=trap_density)
trap_high = solve_stack(v_gate + dv, traps=trap_density)
body_trap = 1 + (c_d + trap_density) / c_ox
assert abs(2 * dv / (trap_high[0] - trap_low[0]) / body_trap - 1) < 1e-3

# Quantum subbands of (100) silicon: (normal mass, DOS mass, degeneracy)
valleys = ((0.916, 0.19, 2), (0.19, np.sqrt(0.19 * 0.916), 4))
grid = np.linspace(0, 30.0, 1501)[1:-1]
spacing = grid[1] - grid[0]

def subbands(w):
    total, moment, ground = 0.0, 0.0, []
    potential = -doping * (w - grid)**2 / (2 * eps_si)
    for m_normal, m_dos, degeneracy in valleys:
        hop = hbar2_m / (2 * m_normal * spacing**2)
        energy, wave = eigh_tridiagonal(
            potential + 2 * hop, np.full(len(grid) - 1, -hop),
            select='i', select_range=(0, 11))
        weight = degeneracy * m_dos * np.exp(-energy / kT)
        total += weight.sum()
        moment += np.sum(weight * (grid @ wave**2))
        ground.append(energy[0] + doping * w**2 / (2 * eps_si))
    return np.log(total), moment / total, ground[0]

def gate_voltage(w):
    return doping * w**2 / (2 * eps_si) + kT + doping * w / c_ox

dw = 0.01
_, z_quantum, e_ground = subbands(width)
log_change = subbands(width + dw)[0] - subbands(width - dw)[0]
v_change = gate_voltage(width + dw) - gate_voltage(width - dw)
swing_quantum = np.log(10) * v_change / log_change
formula_quantum = limit * (width + t_si) / (width - z_quantum)
assert abs(swing_quantum / formula_quantum - 1) < 1e-4

# Slowest lateral mode of the layered slab, grounded at both faces
h = 0.01
centres = (np.arange(int(round((t_hf + t_inter + width) / h))) + 0.5) * h
k_cell = np.where(centres < t_hf, k_hf,
                  np.where(centres < t_hf + t_inter, k_ox, k_si))
mass = (k_cell[1:] + k_cell[:-1]) / 2
diagonal = (k_cell[1:] + k_cell[:-1]) / h**2 / mass
off = -k_cell[1:-1] / h**2 / np.sqrt(mass[1:] * mass[:-1])
mode = np.sqrt(eigh_tridiagonal(diagonal, off, eigvals_only=True,
                                select='i', select_range=(0, 0))[0])
mode_formula = np.pi / (width + t_si)
assert abs(mode / mode_formula - 1) < 0.01       # thin-insulator estimate
length_1pc = 2 * np.log(100) / mode_formula

# Tunnelling from the lowest subband to the gate, order of magnitude
layers = ((3.1, 0.5, t_inter), (1.5, 0.15, t_hf))   # eV, mass, nm: rough
def decay(barrier, m):
    return np.sqrt(2 * m * (barrier - e_ground) / hbar2_m)

trans = np.exp(-2 * sum(decay(b, m) * t for b, m, t in layers))
trans_sio2 = np.exp(-2 * decay(3.1, 0.5) * eot)
k_gate = np.sqrt(2 * 5.0 / hbar2_m)              # metal electron, 5 eV
k_in = np.sqrt(2 * 0.916 * e_ground / hbar2_m)
f, g = 1.0 + 0j, 1j * k_gate
for barrier, m, t in reversed(layers):
    q = decay(barrier, m)
    f, g = (np.cosh(q * t) * f - m / q * np.sinh(q * t) * g,
            -q / m * np.sinh(q * t) * f + np.cosh(q * t) * g)
incident = (f + g * 0.916 / (1j * k_in)) / 2
trans_exact = k_gate / (k_in / 0.916) / abs(incident)**2
assert abs(np.log10(trans_exact / trans)) < 1    # WKB omits the prefactor
m_si = 0.916 * const.m_e
period = 2 * np.sqrt(2 * m_si * e_ground * const.e) / (const.e * field * 1e9)
curve = doping / (2 * eps_si)
z_turn = (field - np.sqrt(field**2 - 4 * curve * e_ground)) / (2 * curve)
def time_density(u):
    z = z_turn * (1 - u**2)
    kinetic = e_ground - field * z + curve * z**2
    return 2 * z_turn * u * 1e-9 / np.sqrt(2 * kinetic * const.e / m_si)

period_num = 2 * quad(time_density, 1e-6, 1)[0]
assert abs(period_num / period - 1) < 0.10       # well is nearly triangular
channel, mobility = 1000.0, 200.0                # nm, cm^2/Vs (rough)
transit = channel**2 / (2 * mobility * 1e14 * kT)
loss = trans * transit / period

hot = 358.15
swing_hot = swing * hot / temperature
assert round(swing * 1e3) == 65
to_uf = const.e * 1e18 * 1e2                     # e/(V nm^2) to uF/cm^2
hartree = const.physical_constants['Hartree energy in eV'][0]

print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Relative permittivity Si, SiO2, HfO2: {k_si}, {k_ox}, {k_hf}")
print(f"EOT: {eot} nm; depletion width: {width:.0f} nm")
print(f"SiO2 interlayer: {t_inter} nm; HfO2 thickness: {t_hf:.2f} nm")
print(f"Silicon-equivalent thickness of EOT: {t_si:.2f} nm")
print(f"Oxide capacitance: {c_ox * to_uf:.3f} uF/cm2")
print(f"Depletion capacitance: {c_d * to_uf:.3f} uF/cm2")
print(f"Capacitance ratio: {c_d / c_ox:.4f}; body factor: {body:.4f}")
print(f"Thermal limit of swing: {limit * 1e3:.2f} mV/decade")
print(f"IDEAL SWING: {swing * 1e3:.2f} mV/decade")
print(f"Ideal swing in atomic units: {swing / hartree:.5f} hartree/e")
print(f"Intrinsic density (rough input): {n_i * 1e21:.1e} cm^-3")
print(f"Doping: {doping * 1e21:.3e} cm^-3; phi_F: {phi_f:.4f} V")
print(f"Surface potential: {psi_s:.4f} V")
print(f"Gate voltage from flat band: {v_gate:.4f} V")
print(f"Surface electrons/doping: {np.exp((psi_s - 2*phi_f)/kT):.2e}")
print(f"Body factor from Poisson solution: {body_num:.4f}")
print(f"Depletion width from Poisson solution: {mid[2]:.3f} nm")
print(f"Charge ratio at V = {v_test} V: {ratio_v:.5f}")
print(f"exp(-V/kT) at that V: {np.exp(-v_test / kT):.5f}")
print(f"Classical channel depth: {z_classical:.3f} nm")
print(f"Swing, Poisson, classical: {swing_classical * 1e3:.2f} mV/decade")
print(f"Swing, depth formula, same: {formula_classical*1e3:.2f} mV/decade")
print(f"Lowest subband above band edge: {e_ground:.4f} eV")
print(f"Quantum channel depth: {z_quantum:.3f} nm")
print(f"Swing, quantum subbands: {swing_quantum * 1e3:.2f} mV/decade")
print(f"Swing, depth formula, same: {formula_quantum * 1e3:.2f} mV/decade")
print(f"Trap density (rough input): {trap_density*1e14:.1e} /(eV cm2)")
print(f"Ideal swing with traps: {limit * body_trap * 1e3:.2f} mV/decade")
print(f"Ideal swing at {hot:.2f} K, same W: {swing_hot*1e3:.2f} mV/decade")
print(f"Lateral decay constant, numerical: {mode:.5f} 1/nm")
print(f"Lateral decay constant, formula: {mode_formula:.5f} 1/nm")
print(f"Channel length for 1% mode at middle: {length_1pc:.0f} nm")
print(f"Silicon surface field: {field * 10:.3f} MV/cm")
print(f"SiO2 interlayer field: {field * 10 * k_si / k_ox:.2f} MV/cm")
print(f"HfO2 field: {field * 10 * k_si / k_hf:.2f} MV/cm")
print("Rough barriers SiO2, HfO2: "
      f"{layers[0][0]}, {layers[1][0]} eV; masses {layers[0][1]}, "
      f"{layers[1][1]} m_e")
print(f"Stack transmission, WKB: {trans:.1e}; matched: {trans_exact:.1e}")
print(f"WKB transmission of 0.9 nm SiO2 alone: {trans_sio2:.1e}")
print(f"Bounce period in channel well: {period:.2e} s")
print(f"Channel: {channel:.0f} nm; mobility: {mobility:.0f} cm2/Vs (rough)")
print(f"Diffusion transit time: {transit:.2e} s")
print(f"Fraction of electrons lost to gate: {loss:.1e}")
print("success")
```

Printed output:

```
Temperature: 300 K; kT: 0.02585 eV
Relative permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0
EOT: 0.9 nm; depletion width: 30 nm
SiO2 interlayer: 0.5 nm; HfO2 thickness: 2.05 nm
Silicon-equivalent thickness of EOT: 2.70 nm
Oxide capacitance: 3.837 uF/cm2
Depletion capacitance: 0.345 uF/cm2
Capacitance ratio: 0.0900; body factor: 1.0900
Thermal limit of swing: 59.53 mV/decade
IDEAL SWING: 64.88 mV/decade
Ideal swing in atomic units: 0.00238 hartree/e
Intrinsic density (rough input): 1.0e+10 cm^-3
Doping: 9.886e+17 cm^-3; phi_F: 0.4759 V
Surface potential: 0.7139 V
Gate voltage from flat band: 0.8377 V
Surface electrons/doping: 1.01e-04
Body factor from Poisson solution: 1.0900
Depletion width from Poisson solution: 30.000 nm
Charge ratio at V = 0.05 V: 0.14456
exp(-V/kT) at that V: 0.14456
Classical channel depth: 0.587 nm
Swing, Poisson, classical: 66.18 mV/decade
Swing, depth formula, same: 66.18 mV/decade
Lowest subband above band edge: 0.1017 eV
Quantum channel depth: 1.869 nm
Swing, quantum subbands: 69.19 mV/decade
Swing, depth formula, same: 69.19 mV/decade
Trap density (rough input): 5.0e+11 /(eV cm2)
Ideal swing with traps: 66.13 mV/decade
Ideal swing at 358.15 K, same W: 77.46 mV/decade
Lateral decay constant, numerical: 0.09619 1/nm
Lateral decay constant, formula: 0.09607 1/nm
Channel length for 1% mode at middle: 96 nm
Silicon surface field: 0.459 MV/cm
SiO2 interlayer field: 1.38 MV/cm
HfO2 field: 0.27 MV/cm
Rough barriers SiO2, HfO2: 3.1, 1.5 eV; masses 0.5, 0.15 m_e
Stack transmission, WKB: 1.2e-07; matched: 1.3e-07
WKB transmission of 0.9 nm SiO2 alone: 1.2e-05
Bounce period in channel well: 4.49e-14 s
Channel: 1000 nm; mobility: 200 cm2/Vs (rough)
Diffusion transit time: 9.67e-10 s
Fraction of electrons lost to gate: 2.7e-03
success
```
